# Where the resolution of the identity ends in atomic F12 intermediates

## What goes wrong without a known end

An explicitly correlated calculation can replace three-electron integrals by sums over an auxiliary basis, the resolution of the identity (RI). If that basis stops at too low an angular momentum, no number of radial functions repairs the result. For the $2p_z^2$ pair of neon treated below, with the simplified projector $(1-O_1)(1-O_2)$ used there, an RI confined to $s$ and $p$ functions gives $V=-0.860$ eV Å, where the converged value is $-0.614$ eV Å, an error of 40 % of the latter. If the end is unknown, one may also pay for high shells that contribute nothing to these atomic sums.

For an atom whose occupied orbitals each have one angular momentum, the highest being $\ell$, the RI in $V$ and $X$ needs functions up to at most $3\ell$, and every function beyond contributes zero. With the Slater correlation factor, the bound is reached in $X$ for a filled, correlated shell with angular momentum $\ell$. The statement concerns the angular sum; the radial sum inside each angular momentum must still be converged.

## Conventions and assumptions

Atomic units are used in the algebra. Two-electron matrix elements are

$$\langle ij|w_{12}|tu\rangle=\int\!\!\int\varphi_i^*(1)\varphi_j^*(2)\,w_{12}\,\varphi_t(1)\varphi_u(2)\,d1\,d2 .$$

The intermediates are

$$V=\langle ij|f_{12}Q_{12}r_{12}^{-1}|tu\rangle,\qquad X=\langle ij|f_{12}Q_{12}f_{12}|tu\rangle ,$$

where $f_{12}$ is a real function of $r_{12}$ alone. The projector

$$Q_{12}=(1-O_1)(1-O_2)-V_1V_2$$

removes every pair function that the orbital basis already describes, and also every component in which one electron is in an occupied orbital (strong orthogonality). Here $O$ projects on the occupied orbitals and $V_1$, $V_2$ on the virtual orbitals of the finite orbital basis; the symbol $V$ without an electron label is the intermediate. The assumptions are:

1. Each occupied orbital has one angular momentum, $\varphi_m=R_m(r)Y_{l_m\mu_m}$ with real $R_m$, or is a combination of such functions with the same $l_m$ and $R_m$. A spherical mean field provides this.
2. The orbitals $i,j$ of the pair on which $f_{12}$ acts are occupied. The pair $tu$ is arbitrary.
3. The integrals of $f_{12}/r_{12}$ and $f_{12}^2$, which belong to the 1 in $Q_{12}$, are evaluated without RI.

## Where the RI enters

Expanding the projector gives

$$Q_{12}=1-O_1-O_2+O_1O_2-V_1V_2 .$$

The last two terms are finite sums over known orbitals. In $O_1$, electron 1 is restricted to occupied orbitals but electron 2 is free, so the RI supplies a complete set for electron 2:

$$T\equiv\langle ij|f_{12}O_1w_{12}|tu\rangle=\sum_m\sum_{p'}\langle ij|f_{12}|mp'\rangle\langle mp'|w_{12}|tu\rangle ,$$

with $w_{12}=r_{12}^{-1}$ for $V$ and $w_{12}=f_{12}$ for $X$. The $O_2$ term is the same object after exchange of the electron labels, $\langle ij|f_{12}O_2w_{12}|tu\rangle=\langle ji|f_{12}O_1w_{12}|ut\rangle$, so it needs no separate proof.

An equivalent form of the projector uses a complementary auxiliary basis (CABS). Let $P=O+V$ project on the orbital basis and let $P''=1-P$. Then

$$P_1P_2=O_1O_2+O_1V_2+V_1O_2+V_1V_2,$$
$$O_1P''_2=O_1-O_1O_2-O_1V_2,\qquad P''_1O_2=O_2-O_1O_2-V_1O_2 .$$

When the three lines are subtracted from 1, the mixed terms $O_1V_2$ and $V_1O_2$ cancel, and $O_1O_2$ appears with the factor $-1+1+1=+1$. Hence

$$1-P_1P_2-O_1P''_2-P''_1O_2=1-O_1-O_2+O_1O_2-V_1V_2=Q_{12}.$$

In this form too, each RI term has one occupied index and one index in the complementary space. What is proved for $p'$ in $T$ therefore holds for CABS functions.

## Reduction to one function of one electron

Define

$$A_{mij}(2)=\varphi_j(2)\int\varphi_m^*(1)f_{12}\varphi_i(1)\,d1,$$
$$B_{mtu}(2)=\varphi_u(2)\int\varphi_m^*(1)w_{12}\varphi_t(1)\,d1 .$$

By the definition of the matrix elements, $\langle mp'|f_{12}|ij\rangle=\int\varphi_{p'}^*A_{mij}\,d2$, and likewise for $B$. Since $f_{12}$ is real, $\langle ij|f_{12}|mp'\rangle$ is the complex conjugate of the former. Therefore

$$T=\sum_m\sum_{p'}\langle A_{mij}|p'\rangle\langle p'|B_{mtu}\rangle=\sum_m\int A_{mij}^*B_{mtu}\,d2 .$$

The last form contains no RI. The RI expands the overlap of $A$ and $B$, and a function $p'$ contributes only if $A$ has a component of its angular momentum $l'$. It remains to find the angular content of $A$.

## The selection rule

**A fact about products.** The function $r^lY_{l\mu}$ is a homogeneous polynomial of degree $l$ in $x,y,z$. The product of two such functions, with $l=a$ and $l=b$, is homogeneous of degree $a+b$. A homogeneous polynomial of degree $d$ can be written as $h_d+r^2h_{d-2}+r^4h_{d-4}+\dots$, where $h_k$ is a harmonic polynomial of degree $k$. On the unit sphere, $Y_aY_b$ therefore contains only the angular momenta $a+b,\ a+b-2,\dots$

There is also a lower end. Suppose $c<|a-b|$ and, say, $a>b$. Then $a>b+c$, the product $Y_bY_c$ reaches at most $b+c$, and its overlap with $Y_a$ vanishes. So $\int Y_aY_bY_c\,d\Omega$ can be nonzero only if

$$|a-b|\le c\le a+b,\qquad a+b+c\ \text{even}.$$

Complex conjugation changes $\mu$ but not $l$, so the rule holds with any factor conjugated.

**Electron 1.** Because $f_{12}$ depends only on $r_1$, $r_2$ and the angle $\theta_{12}$, it has the Legendre expansion

$$f_{12}=\sum_{L=0}^{\infty}f_L(r_1,r_2)P_L(\cos\theta_{12}),\qquad f_L=\frac{2L+1}{2}\int_{-1}^{1}f_{12}P_L(x)\,dx ,$$

with $x=\cos\theta_{12}$. The addition theorem separates the electrons:

$$P_L(\cos\theta_{12})=\frac{4\pi}{2L+1}\sum_MY_{LM}^*(1)Y_{LM}(2).$$

Inserting both into $A$ gives

$$A_{mij}=R_j(r_2)\sum_{LM}\frac{4\pi}{2L+1}F_L^{mi}(r_2)\,c_{LM}^{mi}\,Y_{LM}(2)\,Y_{l_j\mu_j}(2),$$
$$F_L^{mi}(r_2)=\int_0^\infty R_mf_LR_i\,r_1^2dr_1,\qquad c_{LM}^{mi}=\int Y_{l_m\mu_m}^*Y_{LM}^*Y_{l_i\mu_i}\,d\Omega .$$

The coefficient $c_{LM}^{mi}$ is an integral of three spherical harmonics. It vanishes unless

$$|l_m-l_i|\le L\le l_m+l_i,\qquad l_m+l_i+L\ \text{even}.$$

The infinite series in $L$, which describes the short-range behaviour of $f_{12}$, has been cut because electron 1 starts in one occupied orbital and must end in another.

**Electron 2.** The remaining product $Y_{LM}Y_{l_j\mu_j}$ contains only

$$|L-l_j|\le l'\le L+l_j,\qquad L+l_j+l'\ \text{even}.$$

Combining the two upper limits and the two parity conditions,

$$l'\le l_m+l_i+l_j\le3\ell,\qquad l'+l_m+l_i+l_j\ \text{even}.$$

Hence $\langle p'|A_{mij}\rangle=0$ for every $l'>3\ell$, and these functions contribute zero to $T$. This is the stated result. No property of $B$ was used, which is why $tu$ may contain virtual orbitals of any angular momentum.

**Nonorthogonal RI functions.** With atom-centred functions $\chi_p$ of pure angular momentum (spherical, not Cartesian, Gaussians) and overlap matrix $S$, the projector is $\sum_{pq}|\chi_p\rangle(S^{-1})_{pq}\langle\chi_q|$. Functions of different $l'$ are orthogonal, so $S$ and $S^{-1}$ are block diagonal in $l'$. A block with $l'>3\ell$ multiplies a vector $\langle\chi_q|A\rangle$ that is zero, and it does not alter the lower blocks.

## What this means for the choice of basis

For $V$ and $X$, an atom with only $s$ orbitals occupied needs only $s$ functions in the RI. With $p$ orbitals occupied the end is at most $l'=3$, and with $d$ orbitals at most $l'=6$. These limits rest on assumption 1. An open-shell atom such as oxygen in an ordinary, nonspherical Hartree–Fock field violates it once the orbital basis contains $d$ or $f$ functions, which mix into the $s$ and $p$ orbitals, and small contributions then appear beyond $3\ell$. In a basis of $s$ and $p$ functions only, each orbital keeps one angular momentum and the bound holds.

The bound $l_m+l_i+l_j$ is sharper than $3\ell$ when the orbitals with angular momentum $\ell$ all lie in a frozen core. The index $m$ runs over all occupied orbitals, including the core, while $i,j$ run over correlated orbitals. With a filled $d$ core and correlated $s$ and $p$ orbitals, the end is $2+1+1=4$ instead of 6.

The result gives a test of an implementation. For an atom that satisfies assumption 1, such as a closed-shell atom, adding a shell of pure angular momentum $l'=3\ell+1$ to the RI basis, with the orbital basis unchanged, must leave $V$ and $X$ unchanged to rounding. A Cartesian shell from $d$ upward does not qualify, because it also contains functions with $l'-2,\ l'-4,\dots$ that enlarge the radial basis of the lower blocks. The orbital basis itself may need higher angular momenta: $V_1V_2$ has two virtual indices, and the bound does not restrict them.

## The bound is reached

The $l'=3\ell$ shell cannot be dropped in general. To show this, take the Slater factor $f_{12}=-e^{-\gamma r_{12}}/\gamma$. The first step is that its $f_L$ are negative for every $L$ and all $r_1,r_2>0$.

**Gaussian mixture.** For $a,b>0$ let $I=\int_0^\infty s^{-3/2}e^{-a/s-bs}ds$. With $s=1/t^2$ and $y=\sqrt a\,t-\sqrt b/t$,

$$I=2\int_0^\infty e^{-at^2-b/t^2}dt=2e^{-2\sqrt{ab}}\int_0^\infty e^{-y^2}dt .$$

The substitution $t\to\sqrt{b/a}/t$ turns $y$ into $-y$ and $dt$ into $\sqrt{b/a}\,t^{-2}dt$. Averaging the two forms of the integral, and using $dy=(\sqrt a+\sqrt b/t^2)dt$,

$$\int_0^\infty e^{-y^2}dt=\frac1{2\sqrt a}\int_{-\infty}^{\infty}e^{-y^2}dy=\frac{\sqrt\pi}{2\sqrt a},\qquad I=\sqrt{\frac{\pi}{a}}\,e^{-2\sqrt{ab}} .$$

Setting $a=\gamma^2/4$ and $b=r_{12}^2$,

$$e^{-\gamma r_{12}}=\frac{\gamma}{2\sqrt\pi}\int_0^\infty s^{-3/2}e^{-\gamma^2/4s}\,e^{-sr_{12}^2}\,ds ,$$

a mixture of Gaussians with positive weights.

**Sign of each multipole.** Since $r_{12}^2=r_1^2+r_2^2-2r_1r_2x$, each Gaussian depends on $x$ through $e^{\kappa x}$ with $\kappa=2sr_1r_2>0$. Using $P_L=(2^LL!)^{-1}d^L(x^2-1)^L/dx^L$ and integrating by parts $L$ times, with vanishing boundary terms,

$$\int_{-1}^1e^{\kappa x}P_L\,dx=\frac{\kappa^L}{2^LL!}\int_{-1}^1e^{\kappa x}(1-x^2)^L\,dx>0 .$$

The factor $(-1)^L$ from the integrations has turned $(x^2-1)^L$ into $(1-x^2)^L$. With the prefactor $-1/\gamma$, all $f_L$ are negative.

**A nonzero component.** In a filled shell with angular momentum $\ell$ and radial function $R$, take $\varphi_i=\varphi_j=RY_{\ell\ell}$ and $\varphi_m=RY_{\ell,-\ell}$. Write $Y_{kk}=n_k(\sin\theta\,e^{i\phi})^k$, and note that $Y_{\ell,-\ell}^*=(-1)^\ell Y_{\ell\ell}$. Then

$$Y_{\ell,-\ell}^*Y_{\ell\ell}=(-1)^\ell\frac{n_\ell^2}{n_{2\ell}}Y_{2\ell,2\ell}.$$

Only $L=2\ell$ survives for electron 1. Multiplication by $\varphi_j$ raises the power of $\sin\theta\,e^{i\phi}$ to $3\ell$:

$$A_{mij}=(-1)^\ell\frac{4\pi}{4\ell+1}\frac{n_\ell^3}{n_{3\ell}}\,R\,F_{2\ell}\,Y_{3\ell,3\ell},\qquad F_{2\ell}=\int_0^\infty R^2f_{2\ell}\,r_1^2dr_1<0 .$$

This is a pure $l'=3\ell$ function and it is not zero. In the diagonal element of $X$, where $B=A$, every pair $(m,l')$ contributes a squared norm to $T$, so nothing can cancel it. The bound is sharp for $X$.

For $V$, the multipoles of $1/r_{12}$ are $g_L=r_<^L/r_>^{L+1}>0$, where $r_<$ and $r_>$ are the smaller and larger of $r_1,r_2$. If the atom has a single shell with angular momentum $\ell$, all orbitals $m$ that can reach $3\ell$ share $R$, and for a diagonal pair from that shell the $l'=3\ell$ share of $T$ is negative. With several such shells, $R_mR_i$ can change sign, and this argument no longer excludes a cancellation in $V$.

## Neon

The example is the neon atom at nonrelativistic restricted Hartree–Fock level in an even-tempered $11s7p$ Gaussian basis, with total energy $-3497.7$ eV. The factor is the Slater factor with $\gamma=2.5$ Å$^{-1}$, a round parameter. The term $V_1V_2$ is left out because it needs no RI, so $Q_{12}=(1-O_1)(1-O_2)$. The values are thus reference values for this model, and not all printed digits are converged in the orbital basis. An even-tempered $26s17p$ basis (ratio 1.85, smallest exponents 0.08 and 0.07 $a_0^{-2}$) lowers the energy by 0.24 eV. It moves the $l'=1$ share below by $-0.0011$ eV Å in $V$ and by $+4\times10^{-6}$ Å$^2$ in $X$, the two-electron terms by $-0.0013$ eV Å and $+4\times10^{-6}$ Å$^2$, and the $O_1O_2$ terms by $-0.0010$ eV Å and $+3\times10^{-6}$ Å$^2$. The final $V=-0.6144$ eV Å and $X=0.001631$ Å$^2$ keep the digits shown. The numerical check evaluates $T$ both without RI and resolved by $l'$.

For the diagonal element of the $2p_z^2$ pair, the shares of $T$ are:

| $l'$ | $V$ (eV Å) | $X$ (Å$^2$) |
|---|---|---|
| 0 | −0.12763 | 0.00047024 |
| 1 | −2.86594 | 0.00954901 |
| 2 | −0.10211 | 0.00037620 |
| 3 | −0.02053 | 0.00005472 |

They add up to $-3.11620$ eV Å and $0.01045017$ Å$^2$, which agree with the integrals evaluated without RI. The shares at $l'=4$ and 5 vanish to all printed digits. Over all occupied $m,i,j$, the largest norm of a component of $A$ with $l'$ from 4 to 7 is $3\times10^{-16}$ Å, which is rounding.

The parity rule explains the pattern. With $m$ in the $p$ shell, $l_m+l_i+l_j=3$ and $l'$ is 1 or 3. With $m=1s$ or $2s$ the sum is 2 and $l'$ is 0 or 2.

Since $i=j$, the $O_1$ and $O_2$ terms are equal. The full intermediates are the two-electron term, minus twice $T$, plus the $O_1O_2$ term:

$$V=-4.10234+2(3.11620)-2.74446=-0.6144\ \text{eV Å},$$
$$X=0.013483-2(0.010450)+0.009048=0.001631\ \text{Å}^2 .$$

In atomic units these are $-0.04267\,E_ha_0$ and $0.005823\,a_0^2$.

The cancellation magnifies small omissions. The $l'=3$ share is 0.7 % of $T$ in $V$. Dropping it changes $V$ by $2\times0.0205=0.041$ eV Å, which is 6.7 % of the final value. In $X$ the omission also amounts to 6.7 % of the final value. Both percentages refer to the intermediates without $V_1V_2$. In the diagonal $X$ that term subtracts a sum of squares, so with it the same omission is at least as large a fraction. The percentages also depend on $\gamma$: from $\gamma=1.5$ to $3.5$ Å$^{-1}$ they run from 6.3 % to 6.8 % in $V$ and from 5.3 % to 7.4 % in $X$, and the error of an RI confined to $s$ and $p$ functions runs from 46 % to 35 % of $V$.

The radial sum does not end in this way. With 4 Gaussians per angular momentum, the finite RI misses $1.5\times10^{-5}$ Å$^2$ of $T$ in $X$, whether it stops at $l'=3$ or at $l'=5$. Because $T$ enters twice, this is an error of 1.9 % of the final $X$. With 8 Gaussians, which include the first 4, the missing part falls to $1.4\times10^{-7}$ Å$^2$. With the $26s17p$ orbitals the two missing parts are $1.59\times10^{-5}$ Å$^2$ (1.95 % of $X$) and $1.05\times10^{-7}$ Å$^2$. The missing part is positive because a finite projection cannot increase a norm. $V$ has no such one-sided bound in general.

## When the end moves or disappears

**Projector on the whole orbital basis.** If $O$ is replaced by $P$ in $(1-O_1)(1-O_2)$, the index $m$ runs over virtual orbitals too. The same two steps then give $l'\le l_{\rm obs}+2\ell$, where $l_{\rm obs}$ is the highest angular momentum in the orbital basis. In neon, a normalized $d$ Gaussian from the middle of the 8-exponent RI set (the value depends on the exponent) in place of $m$ gives Coulomb integrals $\langle mp'|r_{12}^{-1}|ij\rangle$ of up to 1.1 eV at $l'=4$, while those at $l'=5$ vanish to rounding.

**Occupied orbitals of mixed angular momentum.** In a nonspherical mean field, an occupied $s$ orbital can acquire a $d$ component. The bound then holds with $\ell$ replaced by the highest component present in any occupied orbital. In a molecule, an orbital on a neighbouring atom has components of unlimited $l$ about a given nucleus, and the argument provides no end.

**Two free indices.** Suppose $f_{12}/r_{12}$ is itself resolved by inserting complete sets for both electrons. For an $s^2$ pair with $\rho=r^2R^2$, electron 1 passes from $s$ to angular momentum $L$, and so does electron 2. The orthogonality relation $\frac12\int_{-1}^1P_LP_{L'}dx=\delta_{LL'}/(2L+1)$ gives

$$\langle ss|f_{12}r_{12}^{-1}|ss\rangle=\sum_{L=0}^\infty\frac1{2L+1}\int\!\!\int\rho(r_1)\rho(r_2)f_Lg_L\,dr_1dr_2 .$$

For the Slater factor $f_L<0$ and $g_L>0$, so every term is negative and the series has no last term, although $\ell=0$ for this pair. For $2s^2$ in neon the terms are $-3.08$ eV Å at $L=0$, $-0.037$ at $L=3$ and $-0.0013$ at $L=8$. With a converged radial integration the sum to $L=8$ is $-3.751$ eV Å, against $-3.754$ eV Å without RI; the terms beyond $L=8$ supply the remaining $-0.003$ eV Å. With the $26s17p$ orbitals the two values are $-3.753$ and $-3.756$ eV Å, with the same difference. The radial grid of the numerical check gives $-3.752$ for the sum, too negative by $0.001$ eV Å.

This is why assumption 3 is needed. The theorem likewise does not cover intermediates in which a one-electron operator, such as exchange, stands between two factors $f_{12}$ and leaves both electrons in unrestricted sums. An RI basis that is complete in angle for $V$ and $X$ must be checked separately for those terms.

## Computed values

```
gamma = 2.50 1/angstrom
RHF energy of Ne, 11s7p = -3497.701 eV
highest occupied l = 1, predicted end l' = 3
l' found in A_mij for (l_m,l_i,l_j):
  (0, 0, 0): [0]
  (0, 0, 1): [1]
  (0, 1, 0): [1]
  (0, 1, 1): [0, 2]
  (1, 0, 0): [1]
  (1, 0, 1): [0, 2]
  (1, 1, 0): [0, 2]
  (1, 1, 1): [1, 3]
largest norm of A beyond l'=3: 3.3e-16 angstrom
pair 2pz2pz, share of each l' in the O1 term:
  l'   V (eV angstrom)   X (angstrom^2)
  0     -0.12763165      0.00047024
  1     -2.86593503      0.00954901
  2     -0.10210532      0.00037620
  3     -0.02053261      0.00005472
  4      0.00000000     -0.00000000
  5     -0.00000000      0.00000000
O1 term without RI: V -3.11620462 eV angstrom
O1 term without RI: X 0.01045017 angstrom^2
two-electron term: V -4.10233673 eV angstrom
two-electron term: X 0.01348317 angstrom^2
O1O2 term: V -2.74445574 eV angstrom
O1O2 term: X 0.00904786 angstrom^2
full V (eV angstrom), X (angstrom^2) for RI up to l':
  0     -6.59152917      0.02159054
  1     -0.85965911      0.00249251
  2     -0.65544846      0.00174012
  3     -0.61438324      0.00163069
  4     -0.61438324      0.00163069
  5     -0.61438324      0.00163069
final V = -0.04266655 hartree bohr
final X = 0.00582330 bohr^2
finite RI, error of O1 term in X (angstrom^2), l'<=3 and l'<=5:
  4 per l: 1.537e-05 1.537e-05
  8 per l: 1.394e-07 1.394e-07
largest |(m i|p' j)| (eV) for l'=3,4,5:
  m occupied: 1.82e+00 4.81e-15 6.53e-15
  m = d     : 2.32e+00 1.09e+00 2.89e-15
double RI of <2s2s|f12/r12|2s2s> (eV angstrom):
  L=0: -3.079812
  L=1: -0.491098
  L=2: -0.115916
  L=3: -0.036920
  L=4: -0.014714
  L=6: -0.003621
  L=8: -0.001275
  sum L<=8: -3.75232, closed: -3.75437
```
